**James's method for the open-boundary Poisson problem: continuum and lattice tests**

The result under test is that a grounded-wall solve $\phi_D$, the induced wall charge, its free-space potential on the wall and a second solve reproduce the decaying solution of $\nabla^2\phi=-4\pi\rho$ (Hartree atomic units). On a grid of spacing $h$, $A=-h^2\nabla_h^2$ is a stencil of half-width $m$, $K$ is the decaying solution of $AK=4\pi\delta$, $s=A\phi_D/4\pi h^2-\rho$ is the screening density on $m$ wall layers, and the final potential should equal $h^2K*\rho$. The program asserts the continuum statement for a point charge in a grounded sphere by surface quadrature, the defining equation and long-range form of $K$, and the lattice statement for a random density with $m=1,2$ on the same and on a displaced wall, together with exterior screening, the moment rules and the failure of a single charge layer at $m=2$. It also asserts that the plane-sum constant $c$ equals $-4\zeta(1/2)\beta(1/2)$, that the corresponding constant for the second-order stencil's $K$ vanishes, and that, with this stencil, replacing $K$ by $1/|\mathbf n|$ is first order in $h$ without a self term and second order with self term $c$ or a displaced wall. The output shows agreement with direct lattice convolution at the $10^{-13}$ Ha/e level and $c=3.9002649$. For two Gaussian charges, $+2$ and $-1$, the fourth-order energy at $h=0.25$ bohr is $1.062751$ Ha against the closed form $1.062647$ Ha, and grounded walls miss $0.112868$ Ha with the second-order stencil.

## Verification by program

```python
# James's method for the open-boundary Poisson problem, Hartree atomic units, lap(phi) = -4 pi rho.
# Continuum: phi_D = grounded-wall solution, sigma = (outward d phi_D/dn)/(4 pi); then
#   phi_free = phi_D (zero outside) - potential of sigma, so the wall value is -potential of sigma.
# Lattice: A = -h^2 lap_h with half-width m (m=1 second order, m=2 fourth order), K = 4 pi g with
#   A g = delta, g decaying.  s = A phi_D/(4 pi h^2) - rho lives on m wall layers, the wall value is
#   -h^2 K*s, and the second solve equals h^2 K*rho exactly.
# Replacing the second-order stencil's K by 1/|n|: O(h) without self term, O(h^2) with self term c or with a displaced wall.
import numpy as np, mpmath
from scipy.special import erf
from scipy.fft import rfftn, irfftn, next_fast_len
from scipy.constants import physical_constants
pi = np.pi
EV = physical_constants['Hartree energy in eV'][0]
COEF = {1: [2.0, -1.0], 2: [30/12, -16/12, 1/12]}

def green_table(m, nmax):
    du = 0.25; t = np.exp(np.arange(-40, 76, du))          # trapezoid rule in ln t
    kmax = pi*np.minimum(1.0, np.sqrt(10/t))
    x = np.linspace(0, 1, 129); w = np.full(129, 1/128); w[[0, -1]] *= 0.5
    k = kmax[:, None]*x; y = 4*np.sin(k/2)**2
    symbol = y if m == 1 else y + y*y/12
    f = np.exp(-t[:, None]*symbol)*w*kmax[:, None]/pi
    heat = np.einsum('uk,ukn->nu', f, np.cos(k[:, :, None]*np.arange(nmax+1)))
    pair = (heat[:, None, :]*heat[None, :, :]*(t*du)).reshape(-1, t.size)
    return 4*pi*(pair @ heat.T).reshape((nmax+1,)*3)

def apply_A(u, m):                                          # zero extension outside the array
    p = np.pad(u, m); out = 3*COEF[m][0]*u; core = (slice(m, -m),)*3
    for ax in range(3):
        for j in range(1, m+1):
            out = out + COEF[m][j]*(np.roll(p, j, ax)[core] + np.roll(p, -j, ax)[core])
    return out

def grounded_solve(b, m):
    eig = []
    for n in b.shape:
        T = COEF[m][0]*np.eye(n)
        for j in range(1, m+1):
            T += COEF[m][j]*(np.eye(n, k=j) + np.eye(n, k=-j))
        eig.append(np.linalg.eigh(T))
    for lam, V in eig:
        b = np.tensordot(b, V, axes=(0, 0))
    b = b/(eig[0][0][:, None, None] + eig[1][0][None, :, None] + eig[2][0][None, None, :])
    for lam, V in eig:
        b = np.tensordot(b, V, axes=(0, 1))
    return b

def conv_direct(K, q):
    idx = np.indices(q.shape).reshape(3, -1); src = np.flatnonzero(q)
    d = np.abs(idx[:, :, None] - idx[:, None, src])
    return (K[d[0], d[1], d[2]] @ q.ravel()[src]).reshape(q.shape)

def conv_fft(K, q):
    P = [next_fast_len(2*n-1) for n in q.shape]
    ix = [np.minimum(np.minimum(np.arange(p), p-np.arange(p)), n-1) for p, n in zip(P, q.shape)]
    out = irfftn(rfftn(K[np.ix_(*ix)])*rfftn(q, s=P), s=P)
    return out[tuple(slice(0, n) for n in q.shape)]

def james(rho, h, m, K, conv, pad=0, drop_outer_layer=False):
    inner = (slice(m, -m),)*3
    phiD = np.zeros_like(rho); phiD[inner] = grounded_solve(4*pi*h*h*rho[inner], m)
    s = apply_A(phiD, m)/(4*pi*h*h) - rho
    assert np.abs(s[inner]).max() < 1e-11*np.abs(rho).max()
    s[inner] = 0
    if drop_outer_layer:
        s = np.pad(s[1:-1, 1:-1, 1:-1], 1)
    rho_out = np.pad(rho, pad)
    wall = -h*h*conv(K, np.pad(s, pad)); wall[inner] = 0
    phi = wall.copy()
    phi[inner] = grounded_solve(4*pi*h*h*rho_out[inner] - apply_A(wall, m)[inner], m)
    if pad:
        phi = phi[(slice(pad, -pad),)*3]
    return phi, phiD, s, wall

# ---- continuum theorem: unit point charge in a grounded sphere (image charge), surface quadrature
R = 2.0; a = np.array([0.7, 0.3, 0.5]); an = np.linalg.norm(a)
dist = lambda r, c0: np.sqrt(((r - c0)**2).sum(-1))
phiD_sphere = lambda r: 1/dist(r, a) - (R/an)/dist(r, a*R*R/an**2)
xg, wg = np.polynomial.legendre.leggauss(80)
th = (xg+1)*pi/2; ph = np.arange(80)*2*pi/80
TH, PH = np.meshgrid(th, ph, indexing='ij')
nrm = np.stack([np.sin(TH)*np.cos(PH), np.sin(TH)*np.sin(PH), np.cos(TH)], -1)
dS = R*R*np.sin(TH)*(wg*pi/2)[:, None]*(2*pi/80)
assert np.abs(phiD_sphere(R*nrm)).max() < 1e-13
sigma = phiD_sphere((R + 1e-30j)*nrm).imag/1e-30/(4*pi)     # complex-step normal derivative
assert abs((sigma*dS).sum() + 1) < 1e-10
assert np.abs((sigma*dS)[..., None].__mul__(R*nrm).sum((0, 1)) + a).max() < 1e-10
print(f"sphere: R = {R} bohr, unit charge at {a.tolist()} bohr")
print(f"sphere: induced charge = {(sigma*dS).sum():.10f} e")
for z in (1.0, R, 3.0):
    r0 = np.array([0, 0, z]); layer = (sigma*dS/dist(R*nrm, r0)).sum()
    got = (phiD_sphere(r0) if z < R else 0.0) - layer
    assert abs(got - 1/dist(r0, a)) < 1e-9
    print(f"sphere z = {z} bohr: James {got:.10f}, Coulomb {1/dist(r0, a):.10f} Ha/e")

# ---- lattice Green's functions: defining equation and decay
K = {m: green_table(m, 61) for m in (1, 2)}
sym = np.abs(np.arange(-10, 11))
for m in (1, 2):
    res = apply_A(K[m][np.ix_(sym, sym, sym)], m); res[10, 10, 10] -= 4*pi
    assert np.abs(res[m:-m, m:-m, m:-m]).max() < 1e-11
for n in ((40, 0, 0), (30, 30, 30), (45, 10, 0)):
    v = np.array(n, float); r = np.linalg.norm(v)
    corr = (5*(v**4).sum()/r**4 - 3)/(8*r**3)
    assert abs(K[1][n] - 1/r - corr) < 0.02*abs(corr)
    assert abs(K[2][n] - 1/r) < 1e-6
print(f"K(0,0,0), K(1,0,0) 2nd order = {K[1][0,0,0]:.8f}, {K[1][1,0,0]:.8f} (units 1/h)")
print(f"K(0,0,0) 4th order = {K[2][0,0,0]:.8f} (units 1/h)")
print(f"K(40,0,0)-1/40 = {K[1][40,0,0]-1/40:.4e}, 1/(4 n^3) = {0.25/40**3:.4e}")

# ---- lattice theorem on a random density, charge on wall nodes included, direct sums
rng = np.random.default_rng(1); h = 0.7; rho = rng.random((10, 9, 8)) - 0.3
X, Y, Z = h*np.indices(rho.shape)
for m in (1, 2):
    ref = h*h*conv_direct(K[m], rho)
    phi, phiD, s, wall = james(rho, h, m, K[m], conv_direct)
    e0 = np.abs(phi - ref).max()
    e1 = np.abs(james(rho, h, m, K[m], conv_direct, pad=2)[0] - ref).max()
    assert e0 < 1e-10 and e1 < 1e-10 and np.abs(phiD - ref).max() > 1
    total = h*h*conv_direct(K[m], np.pad(rho + s, 2))
    assert np.abs(total - np.pad(phiD, 2)).max() < 1e-10
    for p in (X**0, X, Z, X*Y, X*X - Y*Y, X*Y*Z):
        assert abs(((rho + s)*p).sum()) < 1e-9 and abs((rho*p).sum()) > 1e-2
    r2 = ((rho + s)*(X*X + Y*Y + Z*Z)).sum()
    assert abs(r2 + 6/(4*pi)*phiD.sum()) < 1e-8 and abs(r2) > 1
    print(f"random rho, m = {m}: max|James-K*rho| = {e0:.1e} same wall, {e1:.1e} displaced, Ha/e")
rho_in = np.pad(rho[2:-2, 2:-2, 2:-2], 2)
bad = james(rho_in, h, 2, K[2], conv_direct, drop_outer_layer=True)[0]
e_bad = np.abs(bad - h*h*conv_direct(K[2], rho_in)).max()
assert e_bad > 1e-2
print(f"m = 2 with one charge layer only: max error = {e_bad:.3f} Ha/e")

# ---- plane-sum constants: zero for the second-order stencil's K, c for the punctured Coulomb kernel
def plane_defect(table2d, M):
    ii = np.abs(np.arange(-M, M+1))
    return 8*(M + 0.5)*np.arcsinh(1.0) - table2d[np.ix_(ii, ii)].sum()
def extrapolate(tab, M1, M2):
    return ((M2+.5)*plane_defect(tab, M2) - (M1+.5)*plane_defect(tab, M1))/(M2 - M1)
i2 = np.arange(401.0); rr = np.hypot(i2[:, None], i2[None, :]); rr[0, 0] = np.inf
c_self = extrapolate(1/rr, 200, 400)
c_zeta = float(-4*mpmath.zeta(0.5)*mpmath.dirichlet(0.5, [0, 1, 0, -1]))
defect_K = extrapolate(K[1][:, :, 0], 30, 60)
assert abs(c_self - c_zeta) < 1e-6 and abs(defect_K) < 2e-4
print(f"self term c = {c_self:.7f}, -4 zeta(1/2) beta(1/2) = {c_zeta:.7f}")
print(f"same plane defect for second-order lattice K = {defect_K:.1e}")
r3 = np.sqrt((np.indices(K[1].shape)**2).sum(0).astype(float)); r3[0, 0, 0] = np.inf
K_naive = 1/r3; K_self = K_naive.copy(); K_self[0, 0, 0] = c_self

# ---- worked example: two Gaussian charges
alpha, half = 1.0, 5.0
ions = [(2.0, np.array([-1.0, 0, 0])), (-1.0, np.array([1.0, 0.5, 0]))]
def fields(N, m):
    h = 2*half/N; x = -half + h*np.arange(-(m-1), N+m)
    P = np.stack(np.meshgrid(x, x, x, indexing='ij'), -1); rho = 0; pot = 0
    for q, c0 in ions:
        r = np.maximum(dist(P, c0), 1e-9)
        rho = rho + q*(alpha/pi)**1.5*np.exp(-alpha*r*r); pot = pot + q*erf(np.sqrt(alpha)*r)/r
    return h, P, rho, pot
d12 = np.linalg.norm(ions[0][1] - ions[1][1])
E_exact = sum(q*q for q, _ in ions)*np.sqrt(alpha/(2*pi)) \
    + ions[0][0]*ions[1][0]*erf(np.sqrt(alpha/2)*d12)/d12
print(f"example: alpha = {alpha} bohr^-2, box half-width {half} bohr, separation {d12:.6f} bohr")
for q, c0 in ions:
    print(f"  charge {q:+.0f} e at {c0.tolist()} bohr")
out = {}
for N in (20, 40):
    for m in (1, 2):
        h, P, rho, pot = fields(N, m)
        phi, phiD, s, wall = james(rho, h, m, K[m], conv_fft)
        assert np.abs(phi - h*h*conv_fft(K[m], rho)).max() < 1e-10
        E, ED = 0.5*h**3*(rho*phi).sum(), 0.5*h**3*(rho*phiD).sum()
        assert ED < E
        out[N, m, 'E'], out[N, m, 'err'] = E, np.abs(phi - pot).max()
        print(f"h = {h} bohr, order {2*m}: E = {E:.6f} Ha, grounded {ED:.6f} Ha, "
              f"max|phi-exact| = {out[N, m, 'err']:.3e} Ha/e")
        if m == 2:
            continue
        fc, mid = (0, N//2, N//2), (N//2,)*3
        phi_n, _, _, wall_n = james(rho, h, 1, K_naive, conv_fft)
        wall_c = james(rho, h, 1, K_self, conv_fft)[3]
        phi_p = james(rho, h, 1, K_naive, conv_fft, pad=N//4)[0]
        core = (slice(1, -1),)*3
        assert np.abs(phi_n - phi)[core].max() <= np.abs(wall_n - wall).max()
        out[N, 'naive'], out[N, 'self'] = wall_n[fc] - wall[fc], wall_c[fc] - wall[fc]
        out[N, 'disp'] = np.abs(phi_p - phi).max(); pred = c_self*h*h*s[fc]
        print(f"  1/|n|, no self term: wall shift {out[N,'naive']:.4e}, c h sigma = {pred:.4e} Ha/e")
        print(f"  1/|n|, self term c: wall shift {out[N,'self']:.3e} Ha/e")
        print(f"  1/|n|, wall displaced {h*(N//4)} bohr: max error {out[N,'disp']:.3e} Ha/e")
        if N == 40:
            assert abs(out[N, 'naive']/pred - 1) < 0.05
            assert abs(wall[fc] - pot[fc]) < 1e-3
            Q, Qs = h**3*rho.sum(), h**3*s.sum()
            D, Ds = h**3*(rho[..., None]*P).sum((0, 1, 2)), h**3*(s[..., None]*P).sum((0, 1, 2))
            assert abs(Q + Qs) < 1e-10 and np.abs(D + Ds).max() < 1e-9 and abs(Q - 1) < 1e-6
            print(f"  interior nodes {(N-1)**3}, face nodes {6*(N-1)**2}")
            print(f"  charge {Q:.8f} e, screening charge {Qs:.8f} e")
            print(f"  dipole x,y {D[0]:.6f}, {D[1]:.6f}; screening {Ds[0]:.6f}, {Ds[1]:.6f} e bohr")
            print(f"  at (-5,0,0): inner neighbour phi_D = {phiD[1, N//2, N//2]:.6f} Ha/e")
            print(f"  at (-5,0,0): sigma = s h = {s[fc]*h:.6e} e/bohr^2")
            print(f"  at (-5,0,0): wall value {wall[fc]:.6f}, exact {pot[fc]:.6f} Ha/e")
            print(f"  origin: grounded {phiD[mid]:.6f}, James {phi[mid]:.6f}, exact {pot[mid]:.6f} Ha/e")
            print(f"  energy missed by grounded walls = {E-ED:.6f} Ha = {(E-ED)*EV:.4f} eV")
order = lambda u, v: np.log2(abs(u/v))
for m, lo, hi in ((1, 1.8, 2.2), (2, 3.5, 4.3)):
    oE = order(out[20, m, 'E'] - E_exact, out[40, m, 'E'] - E_exact)
    oP = order(out[20, m, 'err'], out[40, m, 'err'])
    assert lo < oE < hi and lo < oP < hi
    print(f"observed order, stencil order {2*m}: energy {oE:.2f}, potential {oP:.2f}")
on, oc, od = (order(out[20, k], out[40, k]) for k in ('naive', 'self', 'disp'))
assert 0.8 < on < 1.2 and 1.7 < oc < 2.3 and 1.7 < od < 2.3
print(f"observed order, 1/|n| kernel: no self {on:.2f}, self c {oc:.2f}, displaced {od:.2f}")
E_rich = (4*out[40, 1, 'E'] - out[20, 1, 'E'])/3
assert abs(E_rich - E_exact) < 1e-3 and abs(out[40, 2, 'E'] - E_exact) < 1e-3
print(f"E Richardson (order 2) = {E_rich:.6f} Ha")
print(f"E James order 4, h = 0.25 bohr = {out[40,2,'E']:.6f} Ha = {out[40,2,'E']*EV:.4f} eV")
print(f"E closed form = {E_exact:.6f} Ha = {E_exact*EV:.4f} eV")
print("no test failed")
```

It prints:

```
sphere: R = 2.0 bohr, unit charge at [0.7, 0.3, 0.5] bohr
sphere: induced charge = -1.0000000000 e
sphere z = 1.0 bohr: James 1.0976425999, Coulomb 1.0976425999 Ha/e
sphere z = 2.0 bohr: James 0.5944382983, Coulomb 0.5944382983 Ha/e
sphere z = 3.0 bohr: James 0.3826393659, Coulomb 0.3826393659 Ha/e
K(0,0,0), K(1,0,0) 2nd order = 3.17591154, 1.08151643 (units 1/h)
K(0,0,0) 4th order = 2.75238391 (units 1/h)
K(40,0,0)-1/40 = 3.9133e-06, 1/(4 n^3) = 3.9063e-06
random rho, m = 1: max|James-K*rho| = 4.6e-14 same wall, 8.9e-14 displaced, Ha/e
random rho, m = 2: max|James-K*rho| = 8.2e-14 same wall, 9.9e-14 displaced, Ha/e
m = 2 with one charge layer only: max error = 0.268 Ha/e
self term c = 3.9002649, -4 zeta(1/2) beta(1/2) = 3.9002649
same plane defect for second-order lattice K = -1.1e-05
example: alpha = 1.0 bohr^-2, box half-width 5.0 bohr, separation 2.061553 bohr
  charge +2 e at [-1.0, 0.0, 0.0] bohr
  charge -1 e at [1.0, 0.5, 0.0] bohr
h = 0.5 bohr, order 2: E = 1.084974 Ha, grounded 0.971851 Ha, max|phi-exact| = 5.718e-02 Ha/e
  1/|n|, no self term: wall shift -2.7567e-02, c h sigma = -2.8904e-02 Ha/e
  1/|n|, self term c: wall shift 1.338e-03 Ha/e
  1/|n|, wall displaced 2.5 bohr: max error 2.238e-05 Ha/e
h = 0.5 bohr, order 4: E = 1.064220 Ha, grounded 0.950118 Ha, max|phi-exact| = 6.849e-03 Ha/e
h = 0.25 bohr, order 2: E = 1.068125 Ha, grounded 0.955257 Ha, max|phi-exact| = 1.379e-02 Ha/e
  1/|n|, no self term: wall shift -1.3814e-02, c h sigma = -1.4142e-02 Ha/e
  1/|n|, self term c: wall shift 3.273e-04 Ha/e
  1/|n|, wall displaced 2.5 bohr: max error 5.712e-06 Ha/e
  interior nodes 59319, face nodes 9126
  charge 1.00000000 e, screening charge -1.00000000 e
  dipole x,y -3.000000, -0.500000; screening 3.000000, 0.500000 e bohr
  at (-5,0,0): inner neighbour phi_D = 0.045563 Ha/e
  at (-5,0,0): sigma = s h = -1.450312e-02 e/bohr^2
  at (-5,0,0): wall value 0.334231, exact 0.333909 Ha/e
  origin: grounded 0.721372, James 0.896277, exact 0.892802 Ha/e
  energy missed by grounded walls = 0.112868 Ha = 3.0713 eV
h = 0.25 bohr, order 4: E = 1.062751 Ha, grounded 0.949322 Ha, max|phi-exact| = 4.671e-04 Ha/e
observed order, stencil order 2: energy 2.03, potential 2.05
observed order, stencil order 4: energy 3.93, potential 3.87
observed order, 1/|n| kernel: no self 1.00, self c 2.03, displaced 1.97
E Richardson (order 2) = 1.062509 Ha
E James order 4, h = 0.25 bohr = 1.062751 Ha = 28.9189 eV
E closed form = 1.062647 Ha = 28.9161 eV
no test failed
```
